# Why thinner copper lines void sooner when only the cap interface conducts

**Question.** A copper line carries a fixed current density, and its copper can migrate only along the interface with the dielectric cap. Why should a void of given length open sooner in a thinner line, when the interface, the force on each atom and the temperature are all unchanged?

## The path stays, the stock shrinks

Let the line have width $w$ and height $h$. Copper moves in a layer of thickness $\delta$ beneath the cap, and nowhere else. At the cathode end a barrier stops copper from arriving, so whatever leaves is not replaced, and a void grows there. I take $x$ along the electron flow, starting at the cathode, and count the force $F$ positive in that direction.

The removal of copper involves two areas. The current of atoms passes through the area $w\delta$, which does not depend on $h$. The void, if it fills the cross-section, must be emptied over the area $wh$. A thinner line has the same exit for its copper but less copper to send through it.

The atoms themselves do not move faster in a thin line. What changes is the speed of the void edge, which equals the drift velocity averaged over the whole cross-section, including the copper at rest.

## From hops to the edge speed

In the layer an atom hops a distance $a$ forward or backward. The force tilts the barrier by $\pm Fa/2$, so the two rates are $\Gamma e^{\pm Fa/2kT}$, and the mean velocity is

$$u=a\Gamma\left(e^{Fa/2kT}-e^{-Fa/2kT}\right)=2a\Gamma\sinh\frac{Fa}{2kT}.$$

Without the force, hops occur at a total rate $2\Gamma$, each adding $a^2$ to the mean square displacement. This grows as $2\Gamma a^2t$, which must equal $2Dt$, so $D=a^2\Gamma$. For $Fa\ll kT$ the hyperbolic sine may be replaced by its argument:

$$u=\frac{DF}{kT}.$$

The first relative correction is $(Fa/kT)^2/24$. In the example below $Fa/kT$ is about $5\times10^{-6}$, so the linear law is safe.

The electromigration force is written $F=Z^*e\rho j$, where $j$ is the current density, $\rho$ the resistivity, and $Z^*$ the effective charge number, taken positive for a force along the electron flow.

Now place a fixed plane in the copper just ahead of the void. In a time $dt$ the layer carries the volume $w\delta u\,dt$ through it. If the copper behind the plane is neither stretched nor compressed, this volume comes from the void edge, which advances by $d\ell$ and gives up $wh\,d\ell$. Equating the two,

$$V=\frac{d\ell}{dt}=\frac{\delta}{h}\,u=\frac{\delta}{h}\frac{DF}{kT},
\qquad
t_c=\frac{L_c}{V}=\frac{hL_c\,kT}{\delta DF}.$$

Here $L_c$ is the critical void length. Since the void fills the section, the current must meanwhile pass it through a conducting liner, or enter the copper at a via beyond the void. Any heat released in such a liner is neglected. The growth time is proportional to $h$ when $j$, $T$, $F$, $\delta D$ and $L_c$ are held fixed.

At fixed current $I$ and fixed width the dependence is steeper. Then $j=I/(wh)$, the force grows as $1/h$, and $t_c\propto h^2$. The same power appears at fixed $j$ if the critical length is reduced in proportion to the height.

## Can the void stay full height?

The balance assumed that copper is removed from the whole face, although it leaves only at the top edge. Copper lower down must first travel up the void surface, driven by capillarity.

Let the face lie at $x=X(z,t)$, with $z$ running from the bottom, $0$, to the cap, $h$, and copper on the side $x>X$. Where $X''>0$ the copper bulges into the void, and its chemical potential is raised. For small slopes the excess is $\gamma\Omega X''$, with $\gamma$ the surface energy and $\Omega$ the atomic volume. If the surface layer has thickness $\delta_s$ and diffusivity $D_s$, the upward volume flux per unit width is

$$q=-B_sX''',\qquad B_s=\frac{\delta_sD_s\gamma\Omega}{kT}.$$

A strip of the face recedes when more copper leaves it than enters, so $\partial X/\partial t=\partial q/\partial z$. In steady recession the left side is $V$ everywhere. No copper enters at the bottom, so $q=Vz$, and at the top $q=Vh=\delta u$, as required. Thus $X'''=-Vz/B_s$. I assume that the face meets both walls at right angles, $X'(0)=X'(h)=0$. Integrating once gives $X''=-Vz^2/2B_s+C$, and again, with $X'(0)=0$,

$$X'=-\frac{Vz^3}{6B_s}+Cz .$$

The condition at $h$ gives $C=Vh^2/6B_s$. A last integration yields

$$X(z)-X(0)=\frac{V}{B_s}\left(\frac{h^2z^2}{12}-\frac{z^4}{24}\right),$$

$$X(h)-X(0)=\frac{Vh^4}{24B_s}=\frac{\delta D}{\delta_sD_s}\,\frac{Fh^3}{24\gamma\Omega}.$$

The top runs ahead of the bottom by this bow. The mean of the profile lies above $X(0)$ by $(V h^4/B_s)(1/36-1/120)=7Vh^4/360B_s$, which is $7/15$ of the bow. The mean advances at $V$, so the bottom reaches $L_c$ late by the time needed to cover that distance.

If the bow is much smaller than $L_c$, the full-height picture holds. If surface transport is slow, a slit runs along the cap instead. As long as its growth has not felt the bottom of the line, the tip position depends on $\delta u$, $B_s$ and time, but not on $h$, so a thicker line no longer delays the tip. The copper below the slit still conducts, however. The void cuts the whole section only when the bottom has receded too, and that still takes longer in a thicker line.

## What back stress changes, and what it leaves alone

Copper driven towards a blocked anode compresses the line there, and the stress gradient pushes back. With tensile stress $\sigma$ positive, an atom gains energy by moving towards tension, so the force becomes $F+\Omega\,\partial\sigma/\partial x$. The volume flux averaged over the section is

$$Q=\frac{\delta D}{hkT}\left(F+\Omega\frac{\partial\sigma}{\partial x}\right).$$

Where $Q$ falls with $x$, copper accumulates and the stress drops. With a line modulus $B$ this reads

$$\frac{\partial\sigma}{\partial t}=B\frac{\partial Q}{\partial x}=\kappa\frac{\partial^2\sigma}{\partial x^2},
\qquad \kappa=\frac{\delta DB\Omega}{hkT}.$$

Consider a line of length $L$ that starts free of stress, with a void already present. The void surface sets $\sigma(0,t)=0$, its small capillary stress being neglected, and the anode sets $Q(L,t)=0$. The void is taken to be much shorter than the line. In the final state $Q=0$ throughout, so $\sigma=-Fx/\Omega$. The copper missing from the void is the copper squeezed into the line:

$$\ell_\infty=-\frac1B\int_0^L\sigma\,dx=\frac{FL^2}{2\Omega B}.$$

For the approach to this state, write $\sigma=-Fx/\Omega+s$. Then $s$ obeys the same diffusion equation, starts as $Fx/\Omega$, vanishes at $x=0$ and has zero slope at $L$. Its modes are $\sin k_nx$ with $k_n=(2n+1)\pi/2L$. Since $\cos k_nL=0$ and $\sin k_nL=(-1)^n$, the initial amplitudes are

$$\frac{2F}{\Omega L}\int_0^Lx\sin k_nx\,dx=\frac{2F}{\Omega L}\frac{(-1)^n}{k_n^2}.$$

Each mode integrates over the line to $1/k_n$. Subtracting their sum, divided by $B$, from $\ell_\infty$ gives

$$\ell(t)=\ell_\infty\left[1-\frac{32}{\pi^3}\sum_{n=0}^\infty\frac{(-1)^n}{(2n+1)^3}e^{-\kappa k_n^2t}\right].$$

At early times the compression has not diffused back from the anode, the gradient at the void is negligible, and $\ell=Vt$ as before.

The height enters this expression through $\kappa t\propto t/h$, while $\ell_\infty$ does not contain it. Back stress therefore lengthens the growth time by a factor that is the same for every height, provided $B$ does not change with $h$. If $\ell_\infty<L_c$, the void in a line that starts free of stress never becomes critical, whatever the height. Real lines often carry a thermal tension $\sigma_0$, however. Its release adds $\sigma_0L/B$ to the final void length, which can make the void critical after all.

Nucleation obeys the same scaling. Before a void exists, the closed cathode requires $\partial\sigma/\partial x=-F/\Omega$ at $x=0$. In a long line the gradient itself diffuses, and equals $-(F/\Omega)\,\mathrm{erfc}(x/2\sqrt{\kappa t})$. Integrating it from the unstressed interior back to the end, with $\int_0^\infty\mathrm{erfc}(y)\,dy=1/\sqrt\pi$, gives

$$\sigma(0,t)=\frac{2F}{\Omega}\sqrt{\frac{\kappa t}{\pi}},\qquad
t_n=\frac{\pi}{4\kappa}\left(\frac{\sigma_c\Omega}{F}\right)^2 .$$

For a critical stress $\sigma_c$ independent of height, $t_n$ is also proportional to $h$.

## Numbers for a capped line

Take $T=378$ K (105 °C), so $kT=0.03259$ eV, with $j=1.5$ MA/cm², $\rho=4.0$ µΩ cm and $Z^*=1$. Results below are computed from unrounded values, so the last digit can differ from what the rounded factors give. The field is $\rho j=600$ V/m, and hence $F=6.0\times10^{-7}$ eV/nm. The interface has $\delta=0.5$ nm and

$$D=0.10\,e^{-0.95/0.03259}\ \mathrm{cm^2/s}=2.18\times10^{-14}\ \mathrm{cm^2/s}=2.18\ \mathrm{nm^2/s}.$$

The atoms in the layer drift at

$$u=2.18\times\frac{6.0\times10^{-7}}{0.03259}\ \mathrm{nm/s}=4.02\times10^{-5}\ \mathrm{nm/s},$$

or about 1270 nm per year at any height. For $h=100$ nm the edge speed is $(0.5/100)\times1268=6.34$ nm per year, and a void of $L_c=100$ nm takes $100/6.34=15.8$ years. The corresponding times are 31.5 years for 200 nm and 7.9 years for 50 nm.

These times neglect back stress. With $B=10$ GPa and $\Omega=0.0118$ nm³, $B\Omega=0.736$ eV. By the time the void is critical, stress has diffused a distance of order $\sqrt{\kappa t_c}=\sqrt{B\Omega L_c/F}\approx11$ µm. In a 100 µm line the anode is still remote, and a numerical volume balance of that line, cell by cell, reproduces the three times.

In a 20 µm line $\ell_\infty=163$ nm, not far above $L_c$, and the times rise to 40.9, 20.5 and 10.2 years. Each is longer by 30%, and the proportionality to height remains. In a 10 µm line the void stops at 41 nm. The dividing length, from $\ell_\infty=L_c$, is 15.7 µm.

All these values assume a line free of stress at the start. An initial tension of 100 MPa would shorten the growth time in the 100 µm line of height 100 nm from 15.8 to 4.8 years, and would add 100 nm to the final void in the 10 µm line. The proportionality to height would remain.

With $\sigma_c=40$ MPa, nucleation in the 100 µm line of height 100 nm takes 2.4 years, yet nucleation and growth together take 16.2 years, not 18.2. While the tension builds, copper already leaves the cathode region at the full rate. When the void opens, the tension relaxes and most of this deficit passes into the void. The remaining delay is the part still stored as tension.

At a fixed current of 0.15 mA, with temperature held fixed, the growth times for 200, 100 and 50 nm are 63, 15.8 and 3.9 years, as the square law requires.

For the face, take $\gamma=1.7$ J/m² and let surface transport be no faster than interface transport, $\delta_sD_s=\delta D$. The bow is then 1.6 nm at $h=200$ nm and delays the bottom by 0.2 years in 31.5. If surface transport were a thousand times slower, the tip would reach 100 nm at nearly the same time in lines of 200 and 100 nm, with a ratio of about 1.01 instead of 2. This last figure only illustrates the trend, because such a slit violates the small-slope condition.

## How secure is the factor of four?

Between 200 and 50 nm the interface model predicts a fourfold loss of growth time. Other transport paths, heating and resistivity can change it.

Suppose grain boundaries run unbroken along the line, spaced $d$ apart, with the same $\delta D$ as the cap interface. They fill a fraction $\delta/d$ of the section, so $1/h$ becomes $1/h+1/d$. For $d=100$ nm the ratio falls from 4 to

$$\frac{1/50+1/100}{1/200+1/100}=2.$$

This is the largest of the corrections estimated in this section. Grains that span the line interrupt such a path, but stress then builds up and drives copper through them along the cap. If spanning grains alternate with other segments over distances much shorter than the stress diffusion length, the segments act in series and the ratio lies between 2 and 4. It is 3.2 when spanning grains fill half the length, and returns to 4 when they fill all of it. Liner and lattice transport are small for the assumed barriers: with 1.2 eV and the same prefactor and layer thickness, the liner carries 0.2% of the cap flow at 200 nm, and lattice diffusion with 2.1 eV is negligible.

Joule heating acts against the thick line. If all lines in an array of pitch $p$ carry the full $j$, and the heat crosses a dielectric of thickness $H$ and conductivity $k_d$, then

$$\Delta T=\frac{j^2\rho wh}{p}\frac{H}{k_d}.$$

For $w=100$ nm, $p=200$ nm, $H=1$ µm and $k_d=0.3$ W/(m K), this is 3.0 K at $h=200$ nm and 0.75 K at 50 nm. Through $D/T$ these raise the edge speeds by 25% and 6%, and the ratio falls to 3.4. A partly loaded array heats less.

Surface scattering raises the resistivity of thin lines. For a film with diffuse surfaces and an electron mean free path of 30 nm, the factors relative to bulk are 1.06 at 200 nm and 1.27 at 50 nm. At fixed $Z^*$ the force rises equally, and the ratio becomes 4.8. This mean free path suits copper with a bulk resistivity of about 2.2 µΩ cm. If the bulk value were already 4.0 µΩ cm, the path would be about 16 nm and the ratio 4.4. But if the force comes from electrons scattering off the moving atom with a fixed cross-section, it follows their drift momentum and hence $j$. Then $Z^*\rho$ is constant, and the correction vanishes.

The parameters are round, rough values in the regime of damascene copper under a dielectric cap. The line 50 nm high and 100 nm wide is flatter than typical damascene lines. The absolute times are uncertain: a change of 0.05 eV in the interface barrier alone changes them by $e^{0.05/0.03259}\approx4.6$. Real narrow lines may break the assumption of a single path, with the effect on the ratio estimated above. A void that cuts the contact beneath a via without filling the line also escapes the law, since its critical volume need not scale with $h$. The numerical output below gives the values for each height.

## Table of computed values

```
Temperature 378.15 K; kT 0.03259 eV
Current density 1.50 MA/cm2; resistivity 4.0 uOhm cm
Effective charge number Z* 1.0; line width 100 nm
Layer thickness 0.5 nm; critical void 100 nm
Interface D0 0.10 cm2/s; activation energy 0.95 eV
Interface diffusivity D 2.182e-14 cm2/s
Atomic volume 0.0118 nm3; line modulus 10 GPa
Force on an atom 6.000e-07 eV/nm
Hop length 0.256 nm; work per hop / kT 4.71e-06
Hop test: speed/(D*bias) 1.000017
Atom drift speed in the layer 1268.0 nm/year, any height
Height 200 nm: edge speed 3.170 nm/year
  growth time, formula 31.545 years
  growth time, 100 um line 31.545 years
  growth time, 20 um line 40.944 years
  nucleation 4.864 years; nucleation+growth 32.385 years
  growth at fixed current 63.090 years
  face bow 1.5972 nm; bottom arrives 31.780 years
  film resistivity factor 1.060; heating 3.00 K; speed factor 1.248
Height 100 nm: edge speed 6.340 nm/year
  growth time, formula 15.772 years
  growth time, 100 um line 15.772 years
  growth time, 20 um line 20.472 years
  nucleation 2.432 years; nucleation+growth 16.192 years
  growth at fixed current 15.772 years
  face bow 0.1997 nm; bottom arrives 15.787 years
  film resistivity factor 1.126; heating 1.50 K; speed factor 1.118
Height 50 nm: edge speed 12.680 nm/year
  growth time, formula 7.886 years
  growth time, 100 um line 7.886 years
  growth time, 20 um line 10.236 years
  nucleation 1.216 years; nucleation+growth 8.096 years
  growth at fixed current 3.943 years
  face bow 0.0250 nm; bottom arrives 7.887 years
  film resistivity factor 1.269; heating 0.75 K; speed factor 1.057
Critical stress 40 MPa; surface energy 1.7 J/m2
Fixed current 0.150 mA; power of h 2.0000
Saturated void, 100 um line 4073 nm
Saturated void, 20 um line 162.9 nm
Saturated void, 10 um line 40.7 nm
Line length below which void stays subcritical 15.67 um
Slow face (1/1000): tip time ratio 200/100 nm 1.015
Growth time ratio 200/50 nm, interface only 4.000
  with grain boundaries 100 nm apart 2.000
  with array heating 3.389
  with film resistivity, Z* fixed 4.792
Liner energy 1.2 eV; liner/cap flow at 200 nm 2.33e-03
Lattice D0 0.2 cm2/s; energy 2.1 eV
Lattice/cap flow at 200 nm 3.77e-13
Electron mean free path 30 nm
Array pitch 200 nm; dielectric 1.0 um, 0.3 W/(m K)
```
